# Where Bethe stopping changes sign in silicon, and the Joy–Luo correction: a program that tests the result

```python
"""
Result under test: the nonrelativistic Bethe stopping power of electrons,
    S_B(E) = (C/E) ln(a E/J),  C = 2 pi n_e (e^2/4 pi eps0)^2,  a = sqrt(e/2),
changes sign at E0 = J sqrt(2/e).  The Joy-Luo form replaces J by
J/(1 + k J/E); it is positive at all energies only if k >= sqrt(2/e).
E: kinetic energy (eV), J: mean excitation energy (eV), n_e: electrons per nm^3,
k: empirical Joy-Luo constant, S: energy loss per path length (eV/nm).
Example: silicon below 1 keV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, expi, gammaincc

# Inputs for silicon
Z = 14
molar_mass = 28.09       # g/mol
density = 2.33           # g/cm^3
k_si = 0.822             # Joy-Luo constant for silicon
J = 9.76 * Z + 58.5 * Z ** (-0.19)

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
atoms = density / molar_mass * sc.N_A * 1e-21         # per nm^3
n_e = Z * atoms
C = 2 * np.pi * n_e * coulomb ** 2                    # eV^2/nm
a = np.sqrt(np.e / 2)
k_crit = np.sqrt(2 / np.e)
E0 = J * k_crit


def bethe(E, mean_exc=J):
    return C / E * np.log(a * E / mean_exc)


def joy_luo(E, k=k_si):
    return bethe(E, J / (1 + k * J / E))


# Rutherford scattering of equal masses: energy loss integrated over angle
E_test, W_low = 1000.0, 1.0


def angular_loss(theta):
    s2 = np.sin(theta / 2) ** 2
    cross = (coulomb / (4 * (E_test / 2) * s2)) ** 2
    return E_test * s2 * cross * 2 * np.pi * np.sin(theta)


theta_low = 2 * np.arcsin(np.sqrt(W_low / E_test))
loss_angle = quad(angular_loss, theta_low, np.pi, epsabs=0, epsrel=1e-9, limit=200)[0]
loss_formula = np.pi * coulomb ** 2 / E_test * np.log(E_test / W_low)
assert abs(loss_angle / loss_formula - 1) < 1e-6


# Close (Moller) plus distant collisions, integrated numerically; the
# energies are formal large values that isolate the asymptotic logarithm
def summed_log(E, W_cut):
    def moller(t):
        W = np.exp(t)
        return W * W * (1 / W**2 + 1 / (E - W)**2 - 1 / (W * (E - W)))
    close = quad(moller, np.log(W_cut), np.log(E / 2), epsrel=1e-10, limit=200)[0]
    q_min = (J / (np.sqrt(E) + np.sqrt(E - J))) ** 2
    distant = quad(lambda t: 1.0, np.log(q_min), np.log(W_cut))[0]
    return 0.5 * (close + distant)


E_large = 1e6 * J
log_sums = [summed_log(E_large, w * J) for w in (100.0, 1000.0)]
for value in log_sums:
    assert abs(value - np.log(a * E_large / J)) < 2e-3


# Exact Born stopping number of a harmonic oscillator for a distinguishable
# electron; x = E/(hbar omega), Poisson distribution of excited quanta
def oscillator_log(x):
    if x < 1:
        return 0.0
    n = np.arange(1, int(np.floor(x)) + 1)
    root = np.sqrt(x) + np.sqrt(x - n)
    q_max = root ** 2
    q_min = (n / root) ** 2
    total = exp1(q_min[0]) - exp1(q_max[0])
    m = n[1:] - 1
    total += np.sum((gammaincc(m, q_min[1:]) - gammaincc(m, q_max[1:])) / m)
    return 0.5 * total


x_large = 2000.5
osc_large = oscillator_log(x_large)
assert abs(osc_large - np.log(2 * x_large)) < 2e-3

# Sign change and maximum of the Bethe form, found numerically
zero_num = brentq(bethe, 50, 400)
assert abs(zero_num / E0 - 1) < 1e-9
peak_b = minimize_scalar(lambda E: -bethe(E), bounds=(200, 1000),
                         method="bounded", options={"xatol": 1e-6}).x
assert abs(peak_b / (J * np.sqrt(2 * np.e)) - 1) < 1e-5

# Joy-Luo: residual zero, maximum, positivity condition, limits
zero_jl = brentq(joy_luo, 0.5, 40)
assert abs(zero_jl / (J * (k_crit - k_si)) - 1) < 1e-8
zero_085 = brentq(lambda E: joy_luo(E, 0.85), 0.1, 40)
peak_jl = minimize_scalar(lambda E: -joy_luo(E), bounds=(10, 300),
                          method="bounded", options={"xatol": 1e-6}).x
assert abs(peak_jl / (peak_jl + k_si * J)
           - np.log(a * (peak_jl + k_si * J) / J)) < 1e-5
grid = np.geomspace(0.01, 1000, 2000)
assert np.all(joy_luo(grid, k_crit + 0.001) > 0)
assert np.any(joy_luo(grid, k_crit - 0.001) < 0)
plateau = C / (k_crit * J)
assert abs(joy_luo(0.01, k_crit) / plateau - 1) < 1e-3
E_far = 1e5
assert abs((joy_luo(E_far) - bethe(E_far)) * E_far**2 / (C * k_si * J) - 1) < 2e-3
E_ten = brentq(lambda E: joy_luo(E) / bethe(E) - 1.1, 200, 2000)

# Continuous slowing down: fixed point, relaxation length, path lengths
relax = E0 ** 2 / C


def travel(E_start, length):
    sol = solve_ivp(lambda s, y: -bethe(y), (0, length), [E_start],
                    method="LSODA", rtol=1e-10, atol=1e-10)
    assert sol.success
    return sol.y[0, -1]


end_above, end_below = travel(200.0, 40.0), travel(100.0, 40.0)
assert abs(end_above - E0) < 0.01 and abs(end_below - E0) < 0.01
decay = (travel(E0 + 0.1, relax) - E0) / 0.1
assert abs(decay * np.e - 1) < 0.01
path_b = quad(lambda E: 1 / bethe(E), 200, 1000)[0]
path_closed = relax * (expi(2 * np.log(1000 / E0)) - expi(2 * np.log(200 / E0)))
assert abs(path_b / path_closed - 1) < 1e-7
path_jl = quad(lambda E: 1 / joy_luo(E), 200, 1000)[0]
path_jl50 = quad(lambda E: 1 / joy_luo(E), 50, 1000)[0]

# Shell estimate: valence at the plasmon energy; rough core edges (eV) share
# one scale factor fixed by the mean excitation energy J
plasmon = sc.hbar * np.sqrt(4 * atoms * 1e27 * sc.e**2
                            / (sc.epsilon_0 * sc.m_e)) / sc.e
core_count = np.array([6, 2, 2])
core_edge = np.array([100.0, 150.0, 1840.0])
scale = np.exp((Z * np.log(J) - 4 * np.log(plasmon)
                - np.sum(core_count * np.log(core_edge))) / core_count.sum())
count = np.append(4, core_count)
shell_W = np.append(plasmon, scale * core_edge)


def shell_stop(E):
    return C / E * np.sum(count * np.maximum(np.log(a * E / shell_W), 0)) / Z


def born_atom(E):
    return sum(f * oscillator_log(E / W) for f, W in zip(count, shell_W)) / Z


shell_dev = [shell_stop(E) / joy_luo(E) - 1 for E in np.linspace(100, 1000, 181)]
assert max(np.abs(shell_dev)) < 0.15
assert np.log(2 * 60 / J) < 0 < born_atom(60.0)


# Size of neglected relativity: relativistic electron formula without density effect
def relativistic(E):
    mc2 = sc.m_e * sc.c**2 / sc.e
    tau = E / mc2
    beta2 = 1 - 1 / (1 + tau) ** 2
    F = (1 - beta2) * (1 + tau**2 / 8 - (2 * tau + 1) * np.log(2))
    return (2 * np.pi * n_e * coulomb**2 / (mc2 * beta2)
            * (2 * np.log(E / J) + np.log(1 + tau / 2) + F))


rel_shift = relativistic(1000.0) / bethe(1000.0) - 1
assert abs(rel_shift) < 0.01


def born_parameter(E):
    return sc.alpha * sc.c / np.sqrt(2 * E * sc.e / sc.m_e)


print(f"Z = {Z}, density = {density} g/cm3, molar mass = {molar_mass} g/mol")
print(f"J = {J:.2f} eV, k = {k_si}, a = {a:.4f}, sqrt(2/e) = {k_crit:.4f}")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm, n_e = {n_e:.1f} per nm3")
print(f"C = {C:.1f} eV2/nm")
print(f"Bethe sign change E0 = {E0:.2f} eV = {E0/1000:.4f} keV")
print(f"Bethe maximum: {bethe(peak_b):.2f} eV/nm at {peak_b:.1f} eV")
print(f"Joy-Luo maximum: {joy_luo(peak_jl):.2f} eV/nm at {peak_jl:.1f} eV")
print(f"Joy-Luo residual zero: {zero_jl:.2f} eV (k=0.85: {zero_085:.2f} eV)")
print(f"Limit E->0 at k = sqrt(2/e): {plateau:.2f} eV/nm")
print("E (eV) | Bethe, Joy-Luo, shell estimate (eV/nm) | JL/Bethe | J' (eV)")
for E in (50, 100, 150, 200, 300, 500, 700, 1000):
    print(f"{E:5d} | {bethe(E):8.2f} {joy_luo(E):7.2f} {shell_stop(E):7.2f}"
          f" | {joy_luo(E)/bethe(E):7.3f} | {J/(1+k_si*J/E):6.1f}")
print(f"Joy-Luo exceeds Bethe by 10 percent at {E_ten:.0f} eV")
print(f"Relaxation length at E0: {relax:.3f} nm")
print(f"Bethe, after 40 nm: 200 eV -> {end_above:.2f} eV, 100 eV -> {end_below:.2f} eV")
print(f"Path 1000 -> 200 eV: Bethe {path_b:.2f} nm, Joy-Luo {path_jl:.2f} nm")
print(f"Path 1000 -> 50 eV: Joy-Luo {path_jl50:.2f} nm")
print(f"Valence plasmon {plasmon:.2f} eV, core scale factor {scale:.3f}")
print("Rough core edges (eV):", core_edge, "electrons:", core_count)
print("Scaled core energies (eV):", np.round(shell_W[1:], 1))
print(f"Shell estimate minus Joy-Luo, 100-1000 eV, at grid points only: {100*min(shell_dev):.1f}"
      f" to {100*max(shell_dev):.1f} percent")
print(f"One oscillator, E/hw = {x_large}: Born {osc_large:.4f},"
      f" log {np.log(2*x_large):.4f}")
print("Oscillator atom without exchange: E (eV), Born number, ln(2E/J)")
for E in (60, 200, 500, 1000):
    print(f"{E:5d} {born_atom(E):7.3f} {np.log(2*E/J):7.3f}")
print(f"Relativistic shift of Bethe at 1000 eV: {100*rel_shift:.2f} percent")
print(f"Born parameter alpha c/v: {born_parameter(E0):.3f} at E0,"
      f" {born_parameter(1000):.3f} at 1000 eV")
print(f"One plasmon loss / E: {100*plasmon/E0:.1f} percent at E0,"
      f" {100*plasmon/1000:.1f} percent at 1000 eV")
print(f"E0 for J -2 and +2 percent: {0.98*E0:.1f}, {1.02*E0:.1f} eV")
print(f"Joy-Luo at 200 eV for k = 0.80, 0.85: {joy_luo(200, 0.80):.2f},"
      f" {joy_luo(200, 0.85):.2f} eV/nm")
print("all assertions hold")
```

Running it gives:

```
Z = 14, density = 2.33 g/cm3, molar mass = 28.09 g/mol
J = 172.07 eV, k = 0.822, a = 1.1658, sqrt(2/e) = 0.8578
e^2/(4 pi eps0) = 1.43996 eV nm, n_e = 699.3 per nm3
C = 9111.0 eV2/nm
Bethe sign change E0 = 147.60 eV = 0.1476 keV
Bethe maximum: 22.71 eV/nm at 401.2 eV
Joy-Luo maximum: 47.40 eV/nm at 50.8 eV
Joy-Luo residual zero: 6.15 eV (k=0.85: 1.34 eV)
Limit E->0 at k = sqrt(2/e): 61.73 eV/nm
E (eV) | Bethe, Joy-Luo, shell estimate (eV/nm) | JL/Bethe | J' (eV)
   50 |  -197.25   47.40   65.40 |  -0.240 |   44.9
  100 |   -35.47   44.84   50.74 |  -1.264 |   71.3
  150 |     0.98   41.33   40.87 |  42.126 |   88.6
  200 |    13.84   38.21   35.02 |   2.760 |  100.8
  300 |    21.54   33.27   32.28 |   1.545 |  116.9
  500 |    22.23   26.77   27.35 |   1.204 |  134.1
  700 |    20.26   22.66   23.29 |   1.118 |  143.1
 1000 |    17.43   18.64   19.09 |   1.069 |  150.7
Joy-Luo exceeds Bethe by 10 percent at 781 eV
Relaxation length at E0: 2.391 nm
Bethe, after 40 nm: 200 eV -> 147.60 eV, 100 eV -> 147.60 eV
Path 1000 -> 200 eV: Bethe 39.73 nm, Joy-Luo 32.41 nm
Path 1000 -> 50 eV: Joy-Luo 35.90 nm
Valence plasmon 16.60 eV, core scale factor 2.258
Rough core edges (eV): [ 100.  150. 1840.] electrons: [6 2 2]
Scaled core energies (eV): [ 225.8  338.7 4155.3]
Shell estimate minus Joy-Luo, 100-1000 eV, at grid points only: -8.9 to 13.2 percent
One oscillator, E/hw = 2000.5: Born 8.2937, log 8.2943
Oscillator atom without exchange: E (eV), Born number, ln(2E/J)
   60   0.430  -0.360
  200   0.874   0.844
  500   1.613   1.760
 1000   2.302   2.453
Relativistic shift of Bethe at 1000 eV: 0.22 percent
Born parameter alpha c/v: 0.304 at E0, 0.117 at 1000 eV
One plasmon loss / E: 11.2 percent at E0, 1.7 percent at 1000 eV
E0 for J -2 and +2 percent: 144.6, 150.5 eV
Joy-Luo at 200 eV for k = 0.80, 0.85: 37.70, 38.85 eV/nm
all assertions hold
```
